# Why a wide slit has no length-independent Knudsen diffusivity: test program

```python
"""Free-molecular transmission W of a slit between infinitely wide diffuse plates.

Result under test, for gap h and length L with L/h large:
  W = (h/L) [ln(2L/h) - 1/2 - (1 - pi^2/12)/ln(L/h) + ...]
so the apparent diffusivity W*v*L/4 (v = mean speed) grows as ln(L/h).
K(s): density of axial flight length s from wall to wall.
Phi(t) = sqrt(h^2+t^2) - |t|: interaction kernel of the profile slope.
alpha: diffuse fraction of wall reflections (1 = fully diffuse).
In the dimensionless part h = 1 and ratio = L/h.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, dblquad
from scipy.linalg import solve_toeplitz
from scipy.optimize import brentq


def flight_density(s):
    return 0.5 / (1 + s * s) ** 1.5


def log_quad(func, low, high):
    """Integral of func(s) ds, done in the variable ln s."""
    return quad(lambda y: func(np.exp(y)) * np.exp(y),
                np.log(low), np.log(high), limit=400, epsabs=1e-13, epsrel=1e-10)[0]


def slope_kernel(t, gap):
    """Phi(t) for t >= 0, written without cancellation."""
    return gap**2 / (np.hypot(gap, t) + t)


def slope_kernel_integrals(t, gap):
    """First and second antiderivatives of Phi."""
    a = np.abs(t)
    r = np.hypot(gap, a)
    arc = np.arcsinh(a / gap)
    first = np.sign(t) * 0.5 * gap**2 * (a / (r + a) + arc)
    second = gap**2 * ((r * r + r * a + a * a) / (6 * (r + a)) + 0.5 * (a * arc - r))
    return first, second


def cell_interaction(edges, other, gap):
    """Double integral of Phi over cell pairs: analytic if near, Gauss if far."""
    second = slope_kernel_integrals(edges[:, None] - other[None, :], gap)[1]
    near = np.abs(np.diff(np.diff(second, axis=0), axis=1))
    wa, wb = np.diff(edges), np.abs(np.diff(other))
    ca, cb = (edges[1:] + edges[:-1]) / 2, (other[1:] + other[:-1]) / 2
    points, weights = np.polynomial.legendre.leggauss(3)
    mean = np.zeros_like(near)
    for p, wp in zip(points, weights):
        for q, wq in zip(points, weights):
            t = np.abs((ca + wa * p / 2)[:, None] - (cb + wb * q / 2)[None, :])
            mean += wp * wq / 4 * slope_kernel(t, gap)
    far = np.abs(ca[:, None] - cb[None, :]) > 6 * np.maximum(wa[:, None], wb[None, :])
    return np.where(far, mean * np.outer(wa, wb), near)


def transmission(ratio, alpha=1.0, cells=200):
    """Minimise the flow functional: piecewise constant slope plus end jumps.

    The slope is mirror symmetric, so only one half of the slit is unknown.
    """
    scale = 0.2
    edges = scale * np.sinh(np.linspace(0, 1, cells + 1) * np.arcsinh(ratio / (2 * scale)))
    edges[-1] = ratio / 2
    mirror = ratio - edges
    matrix = np.zeros((cells + 1, cells + 1))
    hops = 1 if alpha == 1.0 else int(np.ceil(np.log(1e-13) / np.log(1 - alpha)))
    for k in range(1, hops + 1):
        weight = alpha**2 * (1 - alpha) ** (k - 1)
        block = cell_interaction(edges, edges, k) + cell_interaction(edges, mirror, k)
        line = (np.diff(slope_kernel_integrals(edges, k)[0])
                - np.diff(slope_kernel_integrals(mirror, k)[0]))
        matrix[:-1, :-1] += weight * block
        matrix[:-1, -1] += weight * line
        matrix[-1, :-1] += weight * line
        matrix[-1, -1] += weight * (k + slope_kernel(ratio, k))
    charge = np.append(np.diff(edges), 1.0)
    size = np.sqrt(np.diag(matrix))  # symmetric scaling keeps the solution accurate
    scaled = charge / size
    return 0.5 / (scaled @ np.linalg.solve(matrix / np.outer(size, size), scaled))


def ray_trace(ratio, count, alpha, rng):
    """Three-dimensional cosine-law molecules followed from wall to wall."""
    u = rng.random(count)
    v_axial = np.sqrt(1 - u)
    v_gap = np.sqrt(u) * np.cos(2 * np.pi * rng.random(count))
    height = rng.random(count)
    distance = np.where(v_gap > 0, 1 - height, height)
    step = v_axial / np.abs(v_gap)
    x = distance * step
    passed = 0
    while x.size:
        passed += np.count_nonzero(x >= ratio)
        inside = (x > 0) & (x < ratio)
        x, step = x[inside], step[inside]
        u = rng.random(x.size)
        fresh = np.sqrt(u / (1 - u)) * np.cos(2 * np.pi * rng.random(x.size))
        if alpha < 1:
            step = np.where(rng.random(x.size) < alpha, fresh, step)
        else:
            step = fresh
        x = x + step
    w = passed / count
    return w, np.sqrt(w * (1 - w) / count)


def linear_weight(s, ratio):
    """Integral over x of the squared drop of a linear profile across a flight s."""
    if s < ratio:
        return s * s / ratio - s**3 / (3 * ratio**2)
    return s - ratio / 3


def linear_flow(ratio, low, high, factor=lambda s: 1.0):
    """Flow carried by flights between low and high for the linear profile."""
    func = lambda s: 2 * flight_density(s) * linear_weight(s, ratio) * factor(s)
    if low < ratio < high:
        return log_quad(func, low, ratio) + log_quad(func, ratio, high)
    return log_quad(func, low, high)


def bounds(ratio):
    func = lambda s: 2 * flight_density(s) * s * s / (ratio + s)
    lower = log_quad(func, 1e-7, ratio) + log_quad(func, ratio, 1e10 * ratio)
    return lower, linear_flow(ratio, 1e-7, 1e10 * ratio)


# Flight-length density from the three-dimensional cosine law
for s in (0.4, 3.0):
    direct = quad(lambda y: 1 / (np.pi * (1 + s * s + y * y) ** 2), -np.inf, np.inf)[0]
    assert abs(direct / flight_density(s) - 1) < 1e-7
# Interaction kernel from its definition as a count of straddling flights
for t in (0.0, 0.7, 4.0):
    direct = quad(lambda s: 2 * (s - t) * flight_density(s), t, np.inf)[0]
    assert abs(direct - slope_kernel(t, 1)) < 1e-7


# Second moment of flight length: logarithmic for plates, finite for a tube
def cut_moment(c):
    return np.arcsinh(c) - c / np.hypot(1, c)


moments = {c: log_quad(lambda s: 2 * s * s * flight_density(s), 1e-7, c)
           for c in (10.0, 1e3, 1e4)}
for c, value in moments.items():
    assert abs(value - cut_moment(c)) < 1e-7
assert abs(moments[1e4] - moments[1e3] - np.log(10)) < 1e-5


def tube_integrand(theta, phi):
    normal, axial = np.sin(theta) * np.cos(phi), np.cos(theta)
    flight = normal * axial / np.sin(theta) ** 2  # tube diameter = 1
    return flight**2 * normal / np.pi * np.sin(theta)


tube_moment = dblquad(tube_integrand, -np.pi / 2, np.pi / 2, 0, np.pi)[0]
assert abs(tube_moment - 2 / 3) < 1e-6

# Mean time between wall hits, flux-weighted Maxwell speeds with kT/m = 1
top = quad(lambda v: np.exp(-v * v / 2), 0, np.inf)[0]
bottom = quad(lambda v: v * np.exp(-v * v / 2), 0, np.inf)[0]
mean_time = top / bottom
assert abs(mean_time - 2 / np.sqrt(8 / np.pi)) < 1e-8

# Network solution against ray tracing
rng = np.random.default_rng(20)
traced = []
for ratio, alpha, count in ((20.0, 1.0, 800000), (100.0, 1.0, 250000), (20.0, 0.8, 800000)):
    w_ray, sigma = ray_trace(ratio, count, alpha, rng)
    w_net = transmission(ratio, alpha)
    assert abs(w_ray - w_net) < 4 * sigma
    traced.append((ratio, alpha, w_ray, sigma, w_net))

# Bounds and asymptotic law
ratios = (1.0, 10.0, 100.0, 1e3, 1e4, 1e5)
table = []
for ratio in ratios:
    w = transmission(ratio)
    low, up = bounds(ratio)
    assert low < w < up
    table.append((ratio, w, low, up))
ratio, w, low, up = table[-1]
assert abs(up * ratio - (np.log(2 * ratio) - 0.5)) < 1e-3
assert abs(low * ratio - (np.log(2 * ratio) - 1.0)) < 1e-3
deficit = {r: np.log(2 * r) - 0.5 - r * w for r, w, _, _ in table if r >= 1e3}
assert 0 < deficit[1e5] < deficit[1e4] < deficit[1e3] < 0.05
# 1/deficit becomes linear in ln(L/h); its inverse slope is the next coefficient.
# Corrections fade only as 1/ln^2, so the limit needs enormous lengths.
for r in (1e20, 1e30):
    deficit[r] = np.log(2 * r) - 0.5 - r * transmission(r, cells=800)


def slope_coefficient(short, long):
    return np.log(long / short) / (1 / deficit[long] - 1 / deficit[short])


next_practical = slope_coefficient(1e4, 1e5)
next_measured = slope_coefficient(1e20, 1e30)
next_coefficient = 1 - np.pi**2 / 12
slope_square = quad(lambda u: (1 + 0.5 * np.log(u * (1 - u))) ** 2, 0, 1)[0]
assert abs(slope_square - next_coefficient) < 1e-7
assert abs(next_measured / next_coefficient - 1) < 0.01


# Cause: cancel all flights longer than c and the growth with length stops
def cut_transmission(ratio, c, spacing=0.1):
    t = np.arange(int(round(ratio / spacing)) + 1) * spacing
    rc = np.hypot(1, c)
    kernel = np.where(t < c, np.hypot(1, t) - (1 + t * c) / rc, 0.0)
    return 1 / solve_toeplitz(kernel, np.ones(t.size)).sum()


cut = 10.0
w_cut = {r: cut_transmission(r, cut) for r in (200.0, 400.0)}
cut_limit = 200 / (1 / w_cut[400.0] - 1 / w_cut[200.0])
assert abs(cut_limit / moments[10.0] - 1) < 3e-3
w_full = {r: transmission(r) for r in (200.0, 400.0)}
full_growth = 400 * w_full[400.0] - 200 * w_full[200.0]
cut_growth = 400 * w_cut[400.0] - 200 * w_cut[200.0]
assert full_growth > 0.65 and cut_growth < 0.1

# Worked example: nitrogen in a wide lateral cavity, SI units
gap, length, width = 500e-9, 500e-6, 10e-3
temperature, pressure_mtorr = 573.0, 10.0
pressure = pressure_mtorr * 1e-3 * const.torr
mass, diameter = 28 * const.atomic_mass, 0.37e-9
thermal = const.k * temperature
speed = np.sqrt(8 * thermal / (np.pi * mass))
free_path = thermal / (np.sqrt(2) * np.pi * diameter**2 * pressure)
ratio = length / gap
w_long, w_short = transmission(ratio), transmission(ratio / 10)
mesh_shift = abs(transmission(ratio, cells=400) / w_long - 1)
assert mesh_shift < 1e-4
d_long = w_long * speed * length / 4
d_short = w_short * speed * length / 40
d_tube = 2 * gap * speed * tube_moment / 2
throughput = w_long * gap * 1e-3 * pressure / np.sqrt(2 * np.pi * mass * thermal)
asymptotic = (np.log(2 * ratio) - 0.5 - next_coefficient / np.log(ratio)) / ratio
assert abs(asymptotic / w_long - 1) < 5e-3

# Shares of the flow by flight length, linear profile
limits = [1e-7, 1.0, 10.0, 100.0, 1000.0, 1e13]
parts = [linear_flow(ratio, a, b) for a, b in zip(limits[:-1], limits[1:])]
total = sum(parts)
assert abs(total / bounds(ratio)[1] - 1) < 1e-6
long_fraction = 2 * quad(flight_density, 10, np.inf)[0]
assert abs(long_fraction - (1 - 10 / np.sqrt(101))) < 1e-8

# Neglected effects; psi is the in-plane angle of a grazing flight to the axis.
# Cancelling an interrupted flight returns the molecule to its start, which
# overstates the loss. Re-emission at the point of interruption lowers W by only
# about 0.5 % (gas collisions) and 0.2 % (side walls) in this example.
nodes, gauss = np.polynomial.legendre.leggauss(80)
psi = nodes * np.pi / 2
psi_weight = gauss * np.cos(psi) ** 2
assert abs(psi_weight.sum() - 1) < 1e-10


def gas_loss(s):
    return np.sum(psi_weight * -np.expm1(-s * gap / (free_path * np.cos(psi))))


def side_loss(s):
    return np.sum(psi_weight * np.minimum(1, s * gap * np.abs(np.tan(psi)) / width))


gas_effect = linear_flow(ratio, 1e-3, 1e9, gas_loss) / total
side_effect = linear_flow(ratio, 1e-3, 1e9, side_loss) / total
alpha_example = 0.95
specular_effect = transmission(ratio, alpha_example) / w_long - 1
leading_specular = (2 - alpha_example) / alpha_example - 1
assert 0 < specular_effect < leading_specular
bend_radius = brentq(lambda R: 2 * np.sqrt(gap * (2 * R + gap)) - length, 1e-6, 10)
assert abs(bend_radius / (length**2 / (8 * gap)) - 1) < 1e-4
assert max(gas_effect, side_effect) < 0.05

print("Ray tracing against network solution (dimensionless)")
for r, a, wr, sg, wn in traced:
    print(f" L/h={r:.0f} alpha={a:.1f}: W ray={wr:.5f} +- {sg:.5f}, network={wn:.5f}")
print("L/h, W, W*L/h, lower*L/h, upper*L/h, W*L/(h ln(L/h))")
for r, w, lo, up in table:
    last = f"{w * r / np.log(r):.4f}" if r > 1 else "-"
    print(f" {r:.0f}  {w:.6g}  {w*r:.4f}  {lo*r:.4f}  {up*r:.4f}  {last}")
print(f"Next coefficient, derived: {next_coefficient:.4f}")
print(f" measured between L/h = 1e20 and 1e30: {next_measured:.4f}")
print(f" measured between L/h = 1e4 and 1e5: {next_practical:.4f}")
print(f"Tube second moment / d^2 = {tube_moment:.4f}")
print(f"Plate second moment / h^2 up to 10h = {moments[10.0]:.4f}")
print(f"Plate second moment / h^2 up to 1000h = {moments[1e3]:.4f}")
print("Flights over 10h cancelled (last two digits not converged): W*L/h at L/h = 200, 400:",
      f"{200*w_cut[200.0]:.4f}, {400*w_cut[400.0]:.4f}")
print(f" limit from resistance per length (last two digits not converged) = {cut_limit:.4f}")
print("All flights kept: W*L/h at L/h = 200, 400:",
      f"{200*w_full[200.0]:.4f}, {400*w_full[400.0]:.4f}")
print(f"Example: gap {gap*1e9:.0f} nm, length {length*1e6:.0f} um, width {width*1e3:.0f} mm")
print(f" temperature {temperature:.0f} K, upstream pressure {pressure_mtorr:.0f} mTorr")
print(f" molar mass {mass/const.atomic_mass:.0f} g/mol, diameter {diameter*1e9:.2f} nm")
print(f" mean speed = {speed:.1f} m/s")
print(f" mean free path = {free_path*1e3:.2f} mm")
print(f" W = {w_long:.6f}; asymptotic formula = {asymptotic:.6f}")
print(f" relative shift of W on mesh halving = {mesh_shift:.1e}")
print(f" W at one tenth of the length = {w_short:.6f}")
print(f" throughput per mm of width = {throughput:.3e} molecules/s")
print(f" D_app at {length*1e6:.0f} um = {d_long*1e4:.3f} cm2/s")
print(f" D_app at {length*1e5:.0f} um = {d_short*1e4:.3f} cm2/s")
print(f" tube formula with diameter 2h = {d_tube*1e4:.3f} cm2/s")
print(f" direct line-of-sight passage = {slope_kernel(ratio, 1):.6f}")
print(f" wall flights with axial length over 10h = {100*long_fraction:.3f} %")
print("Flow share by flight length (linear profile), %")
for name, part in zip(("below h", "h-10h", "10h-100h", "100h-1000h", "above 1000h"), parts):
    print(f" {name}: {100*part/total:.1f}")
print("Neglected effects on W")
print(f" gas collisions, flights cancelled (overstates loss severalfold): -{100*gas_effect:.2f} %")
print(f" side walls, flights cancelled (overstates loss severalfold): -{100*side_effect:.2f} %")
print(f" {100*(1-alpha_example):.0f} % specular reflection: +{100*specular_effect:.2f} %",
      f"(leading factor +{100*leading_specular:.2f} %)")
print(f" bend radius at which the longest chord in the bending plane is L = {bend_radius*1e3:.1f} mm")
print("all tests passed")
```

Output:

```
Ray tracing against network solution (dimensionless)
 L/h=20 alpha=1.0: W ray=0.15279 +- 0.00040, network=0.15389
 L/h=100 alpha=1.0: W ray=0.04708 +- 0.00042, network=0.04709
 L/h=20 alpha=0.8: W ray=0.19407 +- 0.00044, network=0.19426
L/h, W, W*L/h, lower*L/h, upper*L/h, W*L/(h ln(L/h))
 1  0.684381  0.6844  0.6232  0.7433  -
 10  0.240557  2.4056  2.1611  2.5611  1.0447
 100  0.0470916  4.7092  4.3176  4.8050  1.0226
 1000  0.00705283  7.0528  6.6029  7.1016  1.0210
 10000  0.000937425  9.3742  8.9037  9.4036  1.0178
 100000  0.000116853  11.6853  11.2061  11.7061  1.0150
Next coefficient, derived: 0.1775
 measured between L/h = 1e20 and 1e30: 0.1773
 measured between L/h = 1e4 and 1e5: 0.1648
Tube second moment / d^2 = 0.6667
Plate second moment / h^2 up to 10h = 2.0032
Plate second moment / h^2 up to 1000h = 6.6009
Flights over 10h cancelled (last two digits not converged): W*L/h at L/h = 200, 400: 1.9802, 1.9925
 limit from resistance per length (last two digits not converged) = 2.0048
All flights kept: W*L/h at L/h = 200, 400: 5.4172, 6.1233
Example: gap 500 nm, length 500 um, width 10 mm
 temperature 573 K, upstream pressure 10 mTorr
 molar mass 28 g/mol, diameter 0.37 nm
 mean speed = 658.2 m/s
 mean free path = 9.76 mm
 W = 0.007053; asymptotic formula = 0.007075
 relative shift of W on mesh halving = 2.8e-08
 W at one tenth of the length = 0.047092
 throughput per mm of width = 9.780e+10 molecules/s
 D_app at 500 um = 5.803 cm2/s
 D_app at 50 um = 3.875 cm2/s
 tube formula with diameter 2h = 2.194 cm2/s
 direct line-of-sight passage = 0.000500
 wall flights with axial length over 10h = 0.496 %
Flow share by flight length (linear profile), %
 below h: 2.5
 h-10h: 25.7
 10h-100h: 31.9
 100h-1000h: 28.2
 above 1000h: 11.7
Neglected effects on W
 gas collisions, flights cancelled (overstates loss severalfold): -3.36 %
 side walls, flights cancelled (overstates loss severalfold): -2.02 %
 5 % specular reflection: +8.38 % (leading factor +10.53 %)
 bend radius at which the longest chord in the bending plane is L = 62.5 mm
all tests passed
```
